**Numerical test of the effective-wavelength law for a finite-band pyrometer**

In the Wien limit, $d\ln S/d(1/T)=-c_2\langle1/\lambda\rangle$, where $S$ is the pyrometer signal, $T$ the temperature, $\lambda$ the wavelength and $c_2=hc/k_B$. The mean is weighted by the signal per unit wavelength at the same temperature. The program compares finite differences of the integrated signal with separately computed means, for a Gaussian band, a rectangular band and a band with a long-wave leak. The largest relative mismatch in slope is $1.1\times10^{-9}$. It also asserts the curvature law, the finite-step law, the fourth-order remainder of the narrow-band formula, and the slope corrections for Planck's law, emissivity drift and constant stray light. For a 100 nm wide response centred at 950 nm, the effective wavelength is 959.5 nm at 1373 K and 962.9 nm at 1173 K. After calibration at 1373 K, using the response centre gives a reading 2.0 K too high at 1173 K, while the effective wavelength at calibration leaves an error of 0.3 K. A constant stray signal equal to 1% of the calibration signal causes an error of 4.8 K.

## Program and output

```python
# Result under test: for a pyrometer signal in the Wien limit,
#   S(u) = integral of R(lam) eps(lam) lam^-5 exp(-c2 u / lam) d lam,  u = 1/T,
#   d ln S / du = -c2 <1/lam>,
# where <...> is the mean weighted by the integrand of S at the same u.
# R: responsivity, eps: emissivity, lam: wavelength in micrometres,
# T: temperature in K, c2 = h c / k_B in micrometre kelvin.
# Also tested: curvature, finite temperature steps, the narrow-band formula,
# and corrections for Planck's law, drifting emissivity and stray light.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

C2 = constants.h * constants.c / constants.k * 1e6
T_CAL, T_LOW = 1373.0, 1173.0
U_CAL, U_LOW = 1 / T_CAL, 1 / T_LOW
CENTRE, FWHM = 0.950, 0.100
SIGMA = FWHM / (2 * np.sqrt(2 * np.log(2)))

# Rough optical data of hot silicon near the centre wavelength
N_REF, DN_DLAM, DN_DT = 3.9, -0.5, 3e-4
LEAK, LEAK_LO, LEAK_HI = 1e-3, 1.1, 1.7
STRAY_FRACTION = 0.01
THICKNESS_CM, ABSORPTION_PER_CM = 0.0775, 100.0


def index(lam, temp):
    return N_REF + DN_DLAM * (lam - CENTRE) + DN_DT * (temp - T_CAL)


def emissivity(lam, temp):
    """Opaque smooth surface at normal incidence: one minus reflectance."""
    n = index(lam, temp)
    return 1 - ((n - 1) / (n + 1)) ** 2


def dlneps_dn(n):
    return 1 / n - 2 / (n + 1)


def wien(lam, u):
    return lam ** -5 * np.exp(-C2 * u / lam)


def planck(lam, u):
    return lam ** -5 / np.expm1(C2 * u / lam)


# A band is a list of additive pieces (lower edge, upper edge, responsivity)
def gaussian_band(sigma):
    return [(CENTRE - 7 * sigma, CENTRE + 7 * sigma,
             lambda lam: np.exp(-0.5 * ((lam - CENTRE) / sigma) ** 2))]


clean = gaussian_band(SIGMA)
leak_piece = [(LEAK_LO, LEAK_HI, lambda lam: LEAK + 0 * lam)]
leaky = clean + leak_piece
rectangle = [(0.8, 1.1, lambda lam: 1 + 0 * lam)]


def signal(band, u, spectrum=wien, drifting=False):
    """Signal from its definition, by adaptive quadrature."""
    temp = 1 / u if drifting else T_CAL
    return sum(quad(lambda lam: resp(lam) * emissivity(lam, temp)
                    * spectrum(lam, u), lo, hi,
                    epsabs=0, epsrel=1e-11, limit=200)[0]
               for lo, hi, resp in band)


NODES, NODE_WEIGHTS = np.polynomial.legendre.leggauss(200)


def mean(func, band, u, spectrum=wien, drifting=False):
    """Signal-weighted mean of func(lam), by Gauss-Legendre quadrature."""
    temp = 1 / u if drifting else T_CAL
    top = bottom = 0.0
    for lo, hi, resp in band:
        lam = 0.5 * (lo + hi) + 0.5 * (hi - lo) * NODES
        w = (0.5 * (hi - lo) * NODE_WEIGHTS * resp(lam)
             * emissivity(lam, temp) * spectrum(lam, u))
        top += np.sum(w * func(lam))
        bottom += np.sum(w)
    return top / bottom


def inv_mean(band, u):
    return mean(lambda lam: 1 / lam, band, u)


def inv_var(band, u):
    centre = inv_mean(band, u)
    return mean(lambda lam: (1 / lam - centre) ** 2, band, u)


def first_difference(f, u, step=0.01):
    """Fourth-order central difference; step is relative to u."""
    h = step * u
    return (f(u - 2*h) - 8*f(u - h) + 8*f(u + h) - f(u + 2*h)) / (12 * h)


def second_difference(f, u):
    h = 0.01 * u
    return (-f(u - 2*h) + 16*f(u - h) - 30*f(u)
            + 16*f(u + h) - f(u + 2*h)) / (12 * h * h)


# Main theorem and curvature, for three bands and two temperatures
worst_slope = worst_curve = 0.0
for band in (clean, rectangle, leaky):
    for u in (U_CAL, U_LOW):
        def log_signal(v, b=band):
            return np.log(signal(b, v))
        slope = first_difference(log_signal, u)
        curve = second_difference(log_signal, u)
        worst_slope = max(worst_slope,
                          abs(slope / (-C2 * inv_mean(band, u)) - 1))
        worst_curve = max(worst_curve,
                          abs(curve / (C2 ** 2 * inv_var(band, u)) - 1))
assert worst_slope < 1e-7
assert worst_curve < 1e-4

# Two tempting but wrong averages must fail on the clean band
slope_fd = first_difference(lambda v: np.log(signal(clean, v)), U_CAL)
wrong_inverse = 1 / mean(lambda lam: lam, clean, U_CAL)
lo, hi, resp = clean[0]
wrong_weight = (quad(lambda lam: resp(lam) / lam, lo, hi)[0]
                / quad(resp, lo, hi)[0])
miss_inverse = -C2 * wrong_inverse / slope_fd - 1
miss_weight = -C2 * wrong_weight / slope_fd - 1
assert abs(miss_inverse) > 1e-3 and abs(miss_weight) > 1e-3

# Finite step: log ratio against the u-average of the local mean
k_cal, k_low = inv_mean(clean, U_CAL), inv_mean(clean, U_LOW)
var_cal = inv_var(clean, U_CAL)
log_ratio = np.log(signal(clean, U_LOW) / signal(clean, U_CAL))
k_average = quad(lambda v: inv_mean(clean, v), U_CAL, U_LOW,
                 epsabs=0, epsrel=1e-10)[0] / (U_LOW - U_CAL)
assert abs(log_ratio / (-C2 * k_average * (U_LOW - U_CAL)) - 1) < 1e-8
assert k_low < k_average < k_cal

# Narrow-band formula: its remainder must fall as the fourth power of width
x_cal = C2 * U_CAL / CENTRE
eps_slope = CENTRE * dlneps_dn(index(CENTRE, T_CAL)) * DN_DLAM


def narrow_inverse(sigma):
    return (1 - (sigma / CENTRE) ** 2 * (x_cal - 6 + eps_slope)) / CENTRE


def narrow_error(sigma):
    return inv_mean(gaussian_band(sigma), U_CAL) - narrow_inverse(sigma)


width_ratio = narrow_error(0.02) / narrow_error(0.01)
assert 14 < width_ratio < 18


# Corrected slope: Planck's law, drifting emissivity and constant stray light
stray = STRAY_FRACTION * signal(clean, U_CAL)


def corrected_slope(u):
    temp = 1 / u
    thermal = mean(lambda lam: -C2 / lam / (1 - np.exp(-C2 * u / lam)),
                   clean, u, planck, True)
    drift = mean(lambda lam: -temp ** 2 * DN_DT
                 * dlneps_dn(index(lam, temp)), clean, u, planck, True)
    s = signal(clean, u, planck, True)
    return (thermal + drift) * s / (s + stray)


for u in (U_CAL, U_LOW):
    full_fd = first_difference(
        lambda v: np.log(signal(clean, v, planck, True) + stray), u)
    assert abs(full_fd / corrected_slope(u) - 1) < 1e-6

# Each correction also tested alone, so that none can hide behind another
planck_fd = first_difference(
    lambda v: np.log(signal(clean, v, planck)), U_LOW)
planck_formula = mean(lambda lam: -C2 / lam / (1 - np.exp(-C2 * U_LOW / lam)),
                      clean, U_LOW, planck)
assert abs(planck_fd / planck_formula - 1) < 1e-7
drift_fd = first_difference(
    lambda v: np.log(signal(clean, v, wien, True)), U_CAL)
drift_term = mean(lambda lam: -T_CAL ** 2 * DN_DT
                  * dlneps_dn(index(lam, T_CAL)), clean, U_CAL)
assert abs((drift_fd + C2 * k_cal) / drift_term - 1) < 1e-4

# The log of signal plus a constant has larger high derivatives than the log
# of the signal alone, so its slope needs a finer difference step.
s_low = signal(clean, U_LOW)
stray_factor = s_low / (s_low + stray)


def stray_mismatch(step):
    numeric = first_difference(
        lambda v: np.log(signal(clean, v) + stray), U_LOW, step)
    return numeric / (-C2 * k_low * stray_factor) - 1


stray_coarse, stray_fine = stray_mismatch(0.01), stray_mismatch(0.002)
assert abs(stray_fine) < 1e-7
# The coarse mismatch must shrink as a fourth-order truncation error does
assert 14 < stray_coarse / stray_mismatch(0.005) < 18


# Temperatures read after calibration at one point
def read_linear(inverse_wavelength):
    return 1 / (U_CAL - log_ratio / (C2 * inverse_wavelength))


read_centre = read_linear(1 / CENTRE)
read_effective = read_linear(k_cal)
step_second = (k_cal - np.sqrt(k_cal ** 2 + 2 * var_cal * log_ratio)) / (
    C2 * var_cal)
read_second = 1 / (U_CAL + step_second)
assert (abs(read_second - T_LOW) < abs(read_effective - T_LOW)
        < abs(read_centre - T_LOW))


def read_full(measured_log_ratio):
    """Invert the full Wien band model with fixed emissivity."""
    base = np.log(signal(clean, U_CAL))
    return brentq(lambda t: np.log(signal(clean, 1 / t)) - base
                  - measured_log_ratio, 900.0, 1500.0, xtol=1e-8)


assert abs(read_full(log_ratio) - T_LOW) < 1e-5
err_planck = read_full(np.log(signal(clean, U_LOW, planck)
                              / signal(clean, U_CAL, planck))) - T_LOW
err_drift = read_full(np.log(signal(clean, U_LOW, wien, True)
                             / signal(clean, U_CAL, wien, True))) - T_LOW
err_stray = read_full(np.log((s_low + stray)
                             / (signal(clean, U_CAL) + stray))) - T_LOW
err_leak = read_full(np.log(signal(leaky, U_LOW)
                            / signal(leaky, U_CAL))) - T_LOW
leak_share_cal = signal(leak_piece, U_CAL) / signal(leaky, U_CAL)
leak_share_low = signal(leak_piece, U_LOW) / signal(leaky, U_LOW)
transmission = np.exp(-ABSORPTION_PER_CM * THICKNESS_CM)

print(f"c2 = {C2:.2f} um K")
print(f"calibration temperature = {T_CAL:.0f} K")
print(f"lower wafer temperature = {T_LOW:.0f} K")
print(f"band centre = {CENTRE*1e3:.0f} nm")
print(f"full width at half maximum = {FWHM*1e3:.0f} nm")
print(f"standard deviation of response = {SIGMA*1e3:.2f} nm")
print(f"rough refractive index at centre, 1373 K = {N_REF:.1f}")
print(f"rough index dispersion = {DN_DLAM:.1f} per um")
print(f"rough index temperature slope = {DN_DT:.1e} per K")
print(f"emissivity at centre, 1373 K = {emissivity(CENTRE, T_CAL):.4f}")
print(f"emissivity at centre, 1173 K = {emissivity(CENTRE, T_LOW):.4f}")
print(f"x = c2/(centre T) at 1373 K = {x_cal:.3f}")
print(f"log emissivity slope, lam eps'/eps = {eps_slope:.4f}")
print(f"mean inverse wavelength at 1373 K = {k_cal:.6f} per um")
print(f"mean inverse wavelength at 1173 K = {k_low:.6f} per um")
print(f"average inverse wavelength over step = {k_average:.6f} per um")
print(f"effective wavelength at 1373 K = {1e3/k_cal:.2f} nm")
print(f"effective wavelength at 1173 K = {1e3/k_low:.2f} nm")
print(f"mean effective wavelength over step = {1e3/k_average:.2f} nm")
print(f"narrow-band estimate at 1373 K = {1e3/narrow_inverse(SIGMA):.2f} nm")
print(f"variance of inverse wavelength, 1373 K = {var_cal:.4e} per um^2")
print(f"slope dlnS/d(1/T), finite difference = {slope_fd:.3f} K")
print(f"slope dlnS/d(1/T), theorem = {-C2*k_cal:.3f} K")
print(f"largest relative slope mismatch, all bands = {worst_slope:.1e}")
print(f"largest relative curvature mismatch = {worst_curve:.1e}")
print(f"slope error using 1/<lam> = {100*miss_inverse:.3f} %")
print(f"slope error using response weight only = {100*miss_weight:.3f} %")
print(f"remainder ratio on halving the width = {width_ratio:.2f}")
print(f"signal change per K at 1373 K = {100*C2*k_cal/T_CAL**2:.4f} %")
print(f"log signal ratio, 1173 K to 1373 K = {log_ratio:.5f}")
print(f"signal ratio, 1173 K to 1373 K = {np.exp(log_ratio):.5f}")
print(f"reading with centre wavelength = {read_centre:.3f} K")
print(f"reading with effective wavelength = {read_effective:.3f} K")
print(f"reading with second-order formula = {read_second:.4f} K")
print(f"reading error from Wien's law = {err_planck:.5f} K")
print(f"emissivity term in slope at 1373 K = {drift_term:.2f} K")
print(f"reading error from emissivity drift = {err_drift:.3f} K")
print(f"stray light / signal at 1373 K = {100*STRAY_FRACTION:.1f} %")
print(f"stray light / signal at 1173 K = {100*stray/s_low:.2f} %")
print(f"slope factor S/(S+B) at 1173 K = {stray_factor:.4f}")
print(f"stray slope mismatch, 1% and 0.2% steps = "
      f"{stray_coarse:.1e}, {stray_fine:.1e}")
print(f"reading error from constant stray light = {err_stray:.3f} K")
print(f"leak responsivity relative to peak = {100*LEAK:.1f} %")
print(f"leak range = {LEAK_LO*1e3:.0f} to {LEAK_HI*1e3:.0f} nm")
print(f"leak share of signal at 1373 K = {100*leak_share_cal:.2f} %")
print(f"leak share of signal at 1173 K = {100*leak_share_low:.2f} %")
print(f"effective wavelength with leak, 1373 K = "
      f"{1e3/inv_mean(leaky, U_CAL):.2f} nm")
print(f"reading error from unrecognised leak = {err_leak:.3f} K")
print(f"wafer thickness = {THICKNESS_CM*1e4:.0f} um")
print(f"rough absorption coefficient = {ABSORPTION_PER_CM:.0f} per cm")
print(f"internal transmission of wafer = {transmission:.1e}")
print("all assertions hold")
```

Running it gives:

```
c2 = 14387.77 um K
calibration temperature = 1373 K
lower wafer temperature = 1173 K
band centre = 950 nm
full width at half maximum = 100 nm
standard deviation of response = 42.47 nm
rough refractive index at centre, 1373 K = 3.9
rough index dispersion = -0.5 per um
rough index temperature slope = 3.0e-04 per K
emissivity at centre, 1373 K = 0.6497
emissivity at centre, 1173 K = 0.6557
x = c2/(centre T) at 1373 K = 11.031
log emissivity slope, lam eps'/eps = 0.0721
mean inverse wavelength at 1373 K = 1.042227 per um
mean inverse wavelength at 1173 K = 1.038560 per um
average inverse wavelength over step = 1.040387 per um
effective wavelength at 1373 K = 959.48 nm
effective wavelength at 1173 K = 962.87 nm
mean effective wavelength over step = 961.18 nm
narrow-band estimate at 1373 K = 959.79 nm
variance of inverse wavelength, 1373 K = 2.0744e-03 per um^2
slope dlnS/d(1/T), finite difference = -14995.325 K
slope dlnS/d(1/T), theorem = -14995.325 K
largest relative slope mismatch, all bands = 1.1e-09
largest relative curvature mismatch = 6.4e-09
slope error using 1/<lam> = -0.190 %
slope error using response weight only = 1.201 %
remainder ratio on halving the width = 15.91
signal change per K at 1373 K = 0.7955 %
log signal ratio, 1173 K to 1373 K = -1.85887
signal ratio, 1173 K to 1373 K = 0.15585
reading with centre wavelength = 1174.991 K
reading with effective wavelength = 1173.302 K
reading with second-order formula = 1172.9979 K
reading error from Wien's law = -0.00154 K
emissivity term in slope at 1373 K = 85.88 K
reading error from emissivity drift = 0.843 K
stray light / signal at 1373 K = 1.0 %
stray light / signal at 1173 K = 6.42 %
slope factor S/(S+B) at 1173 K = 0.9397
stray slope mismatch, 1% and 0.2% steps = 1.4e-07, 2.3e-10
reading error from constant stray light = 4.830 K
leak responsivity relative to peak = 0.1 %
leak range = 1100 to 1700 nm
leak share of signal at 1373 K = 2.71 %
leak share of signal at 1173 K = 4.95 %
effective wavelength with leak, 1373 K = 968.19 nm
reading error from unrecognised leak = 2.146 K
wafer thickness = 775 um
rough absorption coefficient = 100 per cm
internal transmission of wafer = 4.3e-04
all assertions hold
```
